# Why valence CASSCF gives quartet nitrogen no isotropic hyperfine coupling: test program

```python
"""
Result under test: for the quartet ground state of the nitrogen atom, valence
CASSCF(5,4) is one configuration with zero spin density at the nucleus.
A nonzero contact density needs spin polarization of the s shells, where the
1s part is negative and the 2s part is positive.

Symbols
  rho      alpha minus beta electron density at the nucleus, in a0^-3
  A        isotropic hyperfine coupling divided by h, in MHz
  x[a,i]   triplet rotation of closed orbital i into virtual orbital a
           (+x for alpha, -x for beta)
  K        beta Fock matrix minus alpha Fock matrix (open-shell exchange)
  H        triplet Hessian: E = E0 - 2 K.x + 2 x.H.x
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from pyscf import gto, scf, mcscf, fci, cc, ao2mo, lib

lib.num_threads(1)


def make_atom(s_exponents, p_exponents, d_exponents):
    shells = [[0, [float(e), 1.0]] for e in s_exponents]
    shells += [[1, [float(e), 1.0]] for e in p_exponents]
    shells += [[2, [float(e), 1.0]] for e in d_exponents]
    return gto.M(atom="N 0 0 0", basis={"N": shells}, spin=3, verbose=0)


def values_at_nucleus(molecule):
    return molecule.eval_gto("GTOval_sph", np.zeros((1, 3)))[0]


# ---------- contact field of a spherical magnetization, by Biot-Savart ------
nodes_r, weights_r = np.polynomial.legendre.leggauss(60)
nodes_c, weights_c = np.polynomial.legendre.leggauss(20)
radii, weights_r = 4.0 * (nodes_r + 1.0), 4.0 * weights_r
z_axis = np.array([0.0, 0.0, 1.0])
field_ratio = 0.0
for cosine, wc in zip(nodes_c, weights_c):
    unit = np.array([np.sqrt(1 - cosine**2), 0.0, cosine])
    for r, wr in zip(radii, weights_r):
        gradient = -2 * r * np.exp(-r**2) * unit
        current = np.cross(gradient, z_axis)
        kernel_z = np.cross(current, -unit)[2] / r**2
        field_ratio += 2 * np.pi * wc * wr * r**2 * kernel_z / (4 * np.pi)
assert abs(field_ratio - 2 / 3) < 1e-8

# ---------- conversion from contact density to coupling ---------------------
g_nucleus = 0.404  # rounded input for nitrogen-14
spin = 1.5
g_electron = abs(const.physical_constants["electron g factor"][0])
mu_bohr = const.physical_constants["Bohr magneton"][0]
mu_nuclear = const.physical_constants["nuclear magneton"][0]
bohr = const.physical_constants["Bohr radius"][0]
mhz_per_density = (2 / 3 * const.mu_0 * g_electron * mu_bohr * g_nucleus
                   * mu_nuclear / (2 * spin * const.h) / bohr**3 / 1e6)

# ---------- restricted open-shell reference ---------------------------------
n_s, n_p = 14, 7
s_exp = 0.08 * 2.5 ** np.arange(n_s)
p_exp = 0.10 * 2.5 ** np.arange(n_p)
d_exp = np.array([0.5, 1.6])
mol = make_atom(s_exp, p_exp, d_exp)
ao_zero = values_at_nucleus(mol)
overlap = mol.intor("int1e_ovlp")
rohf = scf.ROHF(mol)
rohf.conv_tol = 1e-12
rohf.kernel()
assert rohf.converged
C, occ = rohf.mo_coeff, rohf.mo_occ
s_rows = [k for k, lab in enumerate(mol.ao_labels(fmt=None))
          if lab[2][-1] == "s"]
is_s = np.sum(C[s_rows] ** 2, axis=0) > 1e-6
closed = np.where(occ == 2)[0]
opened = np.where(occ == 1)[0]
virtual_s = np.where((occ == 0) & is_s)[0]
assert len(closed) == 2 and len(opened) == 3 and is_s.sum() == n_s
assert not is_s[opened].any()

# ---------- valence CASSCF: one configuration, no contact density -----------
cas = mcscf.CASSCF(rohf, 4, (4, 1))
cas.conv_tol = 1e-10
cas.kernel()
assert cas.converged
cas_weight = np.max(np.asarray(cas.ci) ** 2)
n_det = np.asarray(cas.ci).size
dm_a, dm_b = cas.fcisolver.make_rdm1s(cas.ci, 4, (4, 1))
active_zero = ao_zero @ cas.mo_coeff[:, 1:5]
rho_cas = active_zero @ (dm_a - dm_b) @ active_zero
assert n_det == 4
assert abs(cas_weight - 1) < 1e-6
assert abs(cas.e_tot - rohf.e_tot) < 1e-7
assert abs(rho_cas) < 1e-6

roots = mcscf.CASCI(rohf, 4, (4, 1))
roots.canonicalization = False
roots.fcisolver.nroots = 4
root_energies = np.sort(np.ravel(roots.kernel()[0]))
assert np.ptp(root_energies[1:]) < 1e-6
quartet_gap = root_energies[1] - root_energies[0]
assert quartet_gap > 0.01

# ---------- triplet response of the closed s shells -------------------------
h_core = rohf.get_hcore()
eri_ao = mol.intor("int2e", aosym="s8")
dm_rohf = np.array(rohf.make_rdm1())
vj, vk = scf.hf.dot_eri_dm(eri_ao, dm_rohf, hermi=1)
fock_a = h_core + vj[0] + vj[1] - vk[0]
fock_b = h_core + vj[0] + vj[1] - vk[1]
Cs = np.hstack([C[:, closed], C[:, virtual_s]])
o, v = slice(0, 2), slice(2, n_s)
n_virtual = n_s - 2
F = Cs.T @ (0.5 * (fock_a + fock_b)) @ Cs
K = (Cs.T @ (fock_b - fock_a) @ Cs)[v, o]
assert np.max(np.abs(F[v, o])) < 1e-4
eri = ao2mo.restore(1, ao2mo.kernel(mol, Cs), n_s)
H = (np.einsum("ab,ij->aibj", F[v, v], np.eye(2))
     - np.einsum("ij,ab->aibj", F[o, o], np.eye(n_virtual))
     - np.einsum("abij->aibj", eri[v, v, o, o])
     - np.einsum("ajib->aibj", eri[v, o, o, v]))
H = H.reshape(2 * n_virtual, 2 * n_virtual)
assert np.linalg.eigvalsh(0.5 * (H + H.T))[0] > 0
x = 0.5 * np.linalg.solve(H, K.ravel()).reshape(n_virtual, 2)
s_zero = ao_zero @ Cs
response_parts = 4 * s_zero[o] * (s_zero[v] @ x)
rho_response = response_parts.sum()
response_lowering = K.ravel() @ x.ravel()
assert response_parts[0] < 0 < response_parts[1]


def polarized_energy(step, direction):
    """Unrestricted energy functional after opposite spin rotations."""
    generator = np.zeros((n_s, n_s))
    generator[v, o] = direction
    generator[o, v] = -direction.T
    open_density = C[:, opened] @ C[:, opened].T
    alpha = (Cs @ expm(step * generator))[:, o]
    beta = (Cs @ expm(-step * generator))[:, o]
    dms = np.array([alpha @ alpha.T + open_density, beta @ beta.T])
    j, k = scf.hf.dot_eri_dm(eri_ao, dms, hermi=1)
    total = dms[0] + dms[1]
    return (np.sum(total * h_core) + 0.5 * np.sum(total * (j[0] + j[1]))
            - 0.5 * np.sum(dms * k))


rng = np.random.default_rng(4)
trial = (rng.uniform(0.5, 1.5, K.shape) * np.sign(K)
         / np.diag(H).reshape(K.shape))
step = 3e-3
e_plus, e_zero, e_minus = [polarized_energy(t, trial)
                           for t in (step, 0.0, -step)]
slope = (e_plus - e_minus) / (2 * step)
curvature = (e_plus + e_minus - 2 * e_zero) / step**2
slope_formula = -2 * np.sum(K * trial)
curvature_formula = 4 * trial.ravel() @ H @ trial.ravel()
# finite differences carry errors of relative order step squared
assert abs(slope / slope_formula - 1) < 2e-3
assert abs(curvature / curvature_formula - 1) < 2e-3

# ---------- full unrestricted solution and its partition --------------------
uhf = scf.UHF(mol)
uhf.conv_tol = 1e-12
uhf.kernel(dm0=dm_rohf)
assert uhf.converged
dm_uhf = np.array(uhf.make_rdm1())
rho_uhf = ao_zero @ (dm_uhf[0] - dm_uhf[1]) @ ao_zero
canonical, aligned = [], []
for coefficients, occupation in zip(uhf.mo_coeff, uhf.mo_occ):
    s_weight = np.sum(coefficients[s_rows] ** 2, axis=0)
    s_occupied = coefficients[:, (occupation > 0) & (s_weight > 1e-6)]
    assert s_occupied.shape[1] == 2
    left, _, right = np.linalg.svd(C[:, closed].T @ overlap @ s_occupied)
    closest = s_occupied @ right.T @ left.T
    canonical.append((ao_zero @ s_occupied) ** 2)
    aligned.append((ao_zero @ closest) ** 2)
canonical_parts = canonical[0] - canonical[1]
aligned_parts = aligned[0] - aligned[1]
assert abs(canonical_parts.sum() - rho_uhf) < 1e-6
assert abs(aligned_parts.sum() - rho_uhf) < 1e-6
assert canonical_parts[0] < 0 < canonical_parts[1]
assert aligned_parts[0] < 0 < aligned_parts[1]
# the response omits 2p and spin-averaged relaxation, hence 15 percent
scale = np.abs(response_parts).sum()
assert np.max(np.abs(aligned_parts - response_parts)) < 0.15 * scale
assert abs(rho_response - rho_uhf) < 0.15 * scale

# ---------- spin-pure CI with only one s shell free to polarize -------------
ci_density, ci_spin_square = [], []
for free, frozen in ((0, 1), (1, 0)):
    active = [closed[free], *virtual_s, *opened]
    rest = [k for k in range(C.shape[1])
            if k not in active and k != closed[frozen]]
    ordered = C[:, [closed[frozen], *active, *rest]]
    n_active = len(active)
    ci = mcscf.CASCI(rohf, n_active, (4, 1))
    ci.canonicalization = False
    ci.fcisolver.conv_tol = 1e-12
    ci.fcisolver.max_cycle = 200
    ci.kernel(ordered)
    assert np.all(ci.fcisolver.converged)
    da, db = ci.fcisolver.make_rdm1s(ci.ci, n_active, (4, 1))
    orbital_zero = ao_zero @ ordered[:, 1:1 + n_active]
    ci_density.append(orbital_zero @ (da - db) @ orbital_zero)
    ci_spin_square.append(fci.spin_op.spin_square0(
        ci.ci, n_active, (4, 1))[0])
assert np.max(np.abs(np.array(ci_spin_square) - 3.75)) < 1e-5
assert ci_density[0] < 0 < ci_density[1]

# ---------- influence of electron correlation -------------------------------
ccsd = cc.UCCSD(uhf)
ccsd.conv_tol_normt = 1e-6
ccsd.kernel()
assert ccsd.converged
ccsd.solve_lambda()
assert ccsd.converged_lambda
gamma_a, gamma_b = ccsd.make_rdm1()
zero_a, zero_b = ao_zero @ uhf.mo_coeff[0], ao_zero @ uhf.mo_coeff[1]
rho_cc = zero_a @ gamma_a @ zero_a - zero_b @ gamma_b @ zero_b
assert abs(rho_cc - rho_uhf) > 0.1 * abs(rho_uhf)

# ---------- basis check on the unrestricted value ---------------------------
large = make_atom(0.05 * 2.0 ** np.arange(21), 0.05 * 2.0 ** np.arange(12), [])
uhf_large = scf.UHF(large)
uhf_large.conv_tol = 1e-11
uhf_large.kernel()
assert uhf_large.converged
dm_large = np.array(uhf_large.make_rdm1())
large_zero = values_at_nucleus(large)
rho_large = large_zero @ (dm_large[0] - dm_large[1]) @ large_zero
assert abs(rho_large / rho_uhf - 1) < 0.10

# ---------- printed numbers -------------------------------------------------
print(f"central field / (mu0 M(0)), quadrature: {field_ratio:.6f}")
print(f"nuclear g factor, rounded input: {g_nucleus:.3f}")
print(f"A per unit contact density: {mhz_per_density:.3f} MHz a0^3")
print(f"basis: {n_s} s, {n_p} p, {len(d_exp)} d shells; {mol.nao} functions")
print(f"s exponents: {s_exp[0]:.2f} to {s_exp[-1]:.0f} a0^-2, ratio 2.5")
print(f"p exponents: {p_exp[0]:.2f} to {p_exp[-1]:.1f} a0^-2, ratio 2.5")
print(f"d exponents: {d_exp[0]:.1f} and {d_exp[1]:.1f} a0^-2")
print(f"ROHF energy: {rohf.e_tot:.6f} hartree")
print(f"CASSCF(5,4) energy: {cas.e_tot:.6f} hartree")
print(f"CAS(5,4) determinants with M_S = 3/2: {n_det}")
print(f"weight of leading determinant: {cas_weight:.8f}")
print(f"gap to the three 4P roots: {quartet_gap:.4f} hartree")
print(f"CASSCF contact density: {abs(rho_cas):.6f} a0^-3 (magnitude)")
print(f"energy slope, finite difference: {slope:.6f} hartree")
print(f"energy slope, formula: {slope_formula:.6f} hartree")
print(f"energy curvature, finite difference: {curvature:.5f} hartree")
print(f"energy curvature, formula: {curvature_formula:.5f} hartree")
print(f"response energy lowering: {1e3 * response_lowering:.3f} mhartree")
print(f"UHF energy lowering: {1e3 * (rohf.e_tot - uhf.e_tot):.3f} mhartree")
for name, parts in (("response", response_parts),
                    ("UHF aligned", aligned_parts),
                    ("UHF canonical", canonical_parts)):
    print(f"{name} 1s part: {parts[0]:.4f} a0^-3")
    print(f"{name} 2s part: {parts[1]:.4f} a0^-3")
print(f"CI, only 1s free: {ci_density[0]:.4f} a0^-3")
print(f"CI, only 2s free: {ci_density[1]:.4f} a0^-3")
print(f"CI spin square: {ci_spin_square[0]:.5f}, {ci_spin_square[1]:.5f} hbar^2")
print(f"UHF spin square: {uhf.spin_square()[0]:.5f} hbar^2")
for name, density in (("response", rho_response), ("UHF", rho_uhf),
                      ("UCCSD", rho_cc), ("UHF, larger sp basis", rho_large)):
    print(f"{name} total contact density: {density:.4f} a0^-3")
    print(f"{name} coupling A: {density * mhz_per_density:.2f} MHz")
print("no test failed")
```

Output:

```
central field / (mu0 M(0)), quadrature: 0.666667
nuclear g factor, rounded input: 0.404
A per unit contact density: 107.765 MHz a0^3
basis: 14 s, 7 p, 2 d shells; 45 functions
s exponents: 0.08 to 11921 a0^-2, ratio 2.5
p exponents: 0.10 to 24.4 a0^-2, ratio 2.5
d exponents: 0.5 and 1.6 a0^-2
ROHF energy: -54.398828 hartree
CASSCF(5,4) energy: -54.398828 hartree
CAS(5,4) determinants with M_S = 3/2: 4
weight of leading determinant: 1.00000000
gap to the three 4P roots: 0.4159 hartree
CASSCF contact density: 0.000000 a0^-3 (magnitude)
energy slope, finite difference: -0.200092 hartree
energy slope, formula: -0.200094 hartree
energy curvature, finite difference: 8.18977 hartree
energy curvature, formula: 8.18978 hartree
response energy lowering: 3.388 mhartree
UHF energy lowering: 3.596 mhartree
response 1s part: -0.4452 a0^-3
response 2s part: 0.5901 a0^-3
UHF aligned 1s part: -0.4493 a0^-3
UHF aligned 2s part: 0.6275 a0^-3
UHF canonical 1s part: -0.7147 a0^-3
UHF canonical 2s part: 0.8929 a0^-3
CI, only 1s free: -0.5037 a0^-3
CI, only 2s free: 0.5406 a0^-3
CI spin square: 3.75000, 3.75000 hbar^2
UHF spin square: 3.75786 hbar^2
response total contact density: 0.1450 a0^-3
response coupling A: 15.62 MHz
UHF total contact density: 0.1782 a0^-3
UHF coupling A: 19.21 MHz
UCCSD total contact density: 0.0600 a0^-3
UCCSD coupling A: 6.47 MHz
UHF, larger sp basis total contact density: 0.1842 a0^-3
UHF, larger sp basis coupling A: 19.85 MHz
no test failed
```
